# Bias-driven charge transfer in the half-filled Hubbard dimer: test program

```python
"""
Half-filled Hubbard dimer under an energy bias: charge transfer near bias = U.

H = -t sum_s (c1s^+ c2s + h.c.) + U sum_i n_iup n_idn + (D/2)(n1 - n2)
U: on-site repulsion, t: hopping, D: bias, q = <n2 - n1>/2: electrons moved.
Results under test:
  E is the lowest root of E[(E-U)^2 - D^2] = 4 t^2 (E-U), and q = -dE/dD;
  for t << U and |D-U| ~ t:  q = [1 + x/sqrt(x^2 + 8 t^2)]/2,
  x = D - U - t^2/U, peak slope 1/(4 sqrt2 t), 10-90% width (16 sqrt2/3) t.
The formulas are compared with diagonalization in the two-electron Fock space.
Energies are in meV for the quantum dot and in eV for the oxide pair.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import k as k_B, e as charge, epsilon_0

ROOT2 = np.sqrt(2.0)


def build_model(site_of_orbital):
    """Two-electron operators; orbital 0 is the only orbital on site 0."""
    n_orb = len(site_of_orbital)
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    c = []
    for j in range(2 * n_orb):
        op = np.eye(1)
        for i in range(2 * n_orb):
            factor = parity if i < j else (lower if i == j else np.eye(2))
            op = np.kron(op, factor)
        c.append(op)
    number = [a.T @ a for a in c]
    dim = len(c[0])
    n_site = [np.zeros((dim, dim)), np.zeros((dim, dim))]
    for orb, site in enumerate(site_of_orbital):
        n_site[site] = n_site[site] + number[2 * orb] + number[2 * orb + 1]
    hop = np.zeros((dim, dim))
    for orb in range(1, n_orb):
        for spin in (0, 1):
            move = c[spin].T @ c[2 * orb + spin]
            hop -= move + move.T
    raise_spin = sum(c[2 * o].T @ c[2 * o + 1] for o in range(n_orb))
    s_z = 0.5 * sum(number[2 * o] - number[2 * o + 1] for o in range(n_orb))
    excited = np.zeros((dim, dim))
    if n_orb == 3:
        excited = number[4] + number[5]
    operators = {
        "hop": hop,
        "pair": sum(n @ (n - np.eye(dim)) / 2 for n in n_site),
        "inter": n_site[0] @ n_site[1],
        "Q": (n_site[1] - n_site[0]) / 2,
        "excited": excited,
        "S2": raise_spin.T @ raise_spin + s_z @ s_z + s_z,
    }
    total = np.diag(n_site[0] + n_site[1])
    sector = np.flatnonzero(np.isclose(total, 2.0))
    return {name: m[np.ix_(sector, sector)] for name, m in operators.items()}


DIMER = build_model([0, 1])
VALLEY = build_model([0, 1, 1])


def solve(U, t, D, model=DIMER, V=0.0, Ev=0.0):
    H = (t * model["hop"] + U * model["pair"] - D * model["Q"]
         + V * model["inter"] + Ev * model["excited"])
    return np.linalg.eigh(H)


def q_diag(U, t, D, kT=0.0, model=DIMER, V=0.0, Ev=0.0):
    """Transferred charge from eigenvectors, ground state or thermal."""
    w, v = solve(U, t, D, model, V, Ev)
    q_levels = np.sum(v * (model["Q"] @ v), axis=0)
    if kT == 0.0:
        return q_levels[0]
    weight = np.exp(-(w - w[0]) / kT)
    return weight @ q_levels / weight.sum()


def slope_diag(U, t, D):
    """dq/dD from the sum over excited states."""
    w, v = solve(U, t, D)
    element = v[:, 1:].T @ DIMER["Q"] @ v[:, 0]
    return 2 * np.sum(element**2 / (w[1:] - w[0]))


def energy_formula(U, t, D):
    R = np.sqrt(U**2 + 3 * D**2 + 12 * t**2)
    cosine = -U * (U**2 - 9 * D**2 + 18 * t**2) / R**3
    theta = np.arccos(np.clip(cosine, -1, 1))
    return 2 * U / 3 - 2 * R / 3 * np.cos(theta / 3 - np.pi / 3)


def q_formula(U, t, D):
    E = energy_formula(U, t, D)
    return -2 * E * D / (3 * E**2 - 4 * U * E + U**2 - D**2 - 4 * t**2)


def q_two_level(U, t, D, shift=True):
    x = D - U - (t**2 / U if shift else 0.0)
    return 0.5 * (1 + x / np.sqrt(x**2 + 8 * t**2))


def bias_at(level, U, t, **options):
    top = U + 50 * t + 20 * options.get("kT", 0.0)
    return brentq(lambda D: q_diag(U, t, D, **options) - level,
                  0.0, top, xtol=1e-13, rtol=1e-14)


def midpoint_and_width(U, t, **options):
    low, mid, high = [bias_at(p, U, t, **options) for p in (0.1, 0.5, 0.9)]
    return mid, high - low


def steepest(U, t):
    best = minimize_scalar(lambda D: -slope_diag(U, t, D), method="bounded",
                           bounds=(U - 3 * t, U + 3 * t),
                           options={"xatol": 1e-9})
    return best.x, -best.fun


# Exact energy, charge, spin and response over a wide range of parameters
rng = np.random.default_rng(4)
for _ in range(300):
    U = rng.uniform(0.2, 5.0)
    t = U * 10 ** rng.uniform(-2.0, 0.3)
    D = U * rng.uniform(0.0, 3.0)
    w, v = solve(U, t, D)
    assert abs(w[0] - energy_formula(U, t, D)) < 1e-10 * (U + t + D)
    assert abs(q_diag(U, t, D) - q_formula(U, t, D)) < 1e-8
    assert w[0] < 0 and w[1] > w[0]
    assert abs(v[:, 0] @ DIMER["S2"] @ v[:, 0]) < 1e-8
    h = 1e-3 * t
    difference = (q_diag(U, t, D + h) - q_diag(U, t, D - h)) / (2 * h)
    assert abs(difference - slope_diag(U, t, D)) < 1e-4 / t
    E0 = energy_formula(U, t, 0.0)
    zero_slope = -2 * E0 / (U**2 - U * E0 + 8 * t**2)
    assert abs(slope_diag(U, t, 0.0) / zero_slope - 1) < 1e-7
    assert abs(q_diag(0.0, t, D) - D / np.sqrt(D**2 + 4 * t**2)) < 1e-10

# Asymptotic laws for small hopping; bounds on q, width and slopes scale as (t/U)^2
for ratio in (0.04, 0.02, 0.01, 0.005):
    window = 1 + ratio * np.linspace(-10, 10, 81)
    exact = np.array([q_diag(1.0, ratio, D) for D in window])
    with_shift = np.max(abs(exact - q_two_level(1.0, ratio, window)))
    without = np.max(abs(exact - q_two_level(1.0, ratio, window, False)))
    assert with_shift < 2 * ratio**2
    assert without > 0.1 * ratio
    mid, width = midpoint_and_width(1.0, ratio)
    assert abs(width / (16 * ROOT2 / 3 * ratio) - 1) < 10 * ratio**2
    assert abs(steepest(1.0, ratio)[1] * 4 * ROOT2 * ratio - 1) < 10 * ratio**2
    assert abs((mid - 1 - ratio**2) / ratio**3 - ROOT2) < 10 * ratio
    assert abs(slope_diag(1.0, ratio, 0.0) / (8 * ratio**2) - 1) < 20 * ratio**2

# Thermal limit for hopping far below kT, and the intersite-repulsion rule
for offset in np.linspace(-0.3, 0.5, 17):
    law = 1 / (1 + 4 * np.exp(-offset / 0.05))
    assert abs(q_diag(4.0, 1e-5, 4.0 + offset, kT=0.05) - law) < 1e-5
mid, width = midpoint_and_width(4.0, 1e-5, kT=0.05)
assert abs(mid - 4.0 - 0.05 * np.log(4)) < 1e-5
assert abs(width - 2 * np.log(9) * 0.05) < 1e-5
for D in (0.5, 2.9, 3.0, 3.1, 5.0):
    assert abs(q_diag(4.0, 0.1, D, V=1.0) - q_diag(3.0, 0.1, D)) < 1e-10

# Worked example: silicon double quantum dot, rough round parameters, meV
U, t, spacing_nm, T, Ev, eps_r = 4.0, 0.02, 100.0, 0.1, 0.1, 11.7
kT = 1e3 * k_B * T / charge
V = 1e3 * charge / (4 * np.pi * epsilon_0 * eps_r * spacing_nm * 1e-9)
mid, width = midpoint_and_width(U, t)
peak_bias, peak = steepest(U, t)
scan = [slope_diag(U, t, D) for D in np.linspace(0, 2 * U, 2001)]
assert max(scan) <= peak * (1 + 1e-9)

print("Silicon double dot, energies in meV")
print(f"U = {U:.2f} meV, t = {t:.3f} meV, t/U = {t/U:.4f}")
print(f"spacing = {spacing_nm:.0f} nm, T = {T:.2f} K, kT = {kT:.5f} meV")
print("bias (meV) | E (meV) | q exact | q two-level")
for D in (3.80, 3.90, 3.95, 4.00, 4.05, 4.10, 4.20):
    print(f"{D:.2f} | {energy_formula(U, t, D):.5f} | "
          f"{q_formula(U, t, D):.5f} | {q_two_level(U, t, D):.5f}")
print(f"half-transfer bias, exact = {mid:.7f} meV")
series = U + t**2 / U + ROOT2 * t**3 / U**2
print(f"half-transfer bias, series = {series:.7f} meV")
print(f"10-90% width, exact = {width:.5f} meV")
print(f"10-90% width, law = {16*ROOT2/3*t:.5f} meV")
print(f"steepest bias = {peak_bias:.5f} meV")
print(f"peak slope, exact = {peak:.4f} per meV")
print(f"peak slope, law = {1/(4*ROOT2*t):.4f} per meV")
print(f"slope at zero bias = {slope_diag(U, t, 0.0):.3e} per meV")
print(f"field at half transfer = {mid*1e-3/(spacing_nm*1e-7)*1e-6:.2e} MV/cm")

print("t (meV) | midpoint (meV) | width (meV) | peak slope (1/meV)")
for hopping in (0.40, 0.20, 0.10, 0.05, 0.02, 0.01):
    m, wd = midpoint_and_width(U, hopping)
    print(f"{hopping:.2f} | {m:.5f} | {wd:.5f} | {steepest(U, hopping)[1]:.4f}")

print("Neglected effects: midpoint (meV), width (meV)")
cases = [("temperature", dict(kT=kT)),
         ("intersite repulsion", dict(V=V)),
         ("excited valley in second dot, same t", dict(model=VALLEY, Ev=Ev)),
         ("all three", dict(model=VALLEY, Ev=Ev, V=V, kT=kT))]
for name, options in cases:
    m, wd = midpoint_and_width(U, t, **options)
    print(f"{name}: {m:.5f}, {wd:.5f}")
print(f"valley splitting = {Ev:.2f} meV, permittivity ratio = {eps_r:.1f}")
print(f"unscreened intersite repulsion V = {V:.4f} meV")
print(f"kT ln4 = {kT*np.log(4):.5f} meV")
print(f"thermal width 2 ln9 kT = {2*np.log(9)*kT:.5f} meV")
t_equal = 2 * np.log(9) * kT / (16 * ROOT2 / 3)
print(f"t where both widths are equal = {t_equal:.5f} meV")

# Contrast: vanadium pair in VO2, rough parameters, eV
U_ox, t_ox, d_nm, field = 4.0, 0.7, 0.26, 0.1
mid_ox, width_ox = midpoint_and_width(U_ox, t_ox)
field_ox = mid_ox / (d_nm * 1e-7) * 1e-6
bias_ox = field * 1e6 * d_nm * 1e-7
print("Vanadium pair in VO2, energies in eV")
print(f"U = {U_ox:.1f} eV, t = {t_ox:.1f} eV, spacing = {d_nm:.2f} nm")
print(f"half-transfer bias = {mid_ox:.4f} eV, width = {width_ox:.4f} eV")
print(f"field at half transfer = {field_ox:.1f} MV/cm")
print(f"bias on the pair at {field:.1f} MV/cm = {bias_ox:.5f} eV")
print(f"q at {field:.1f} MV/cm = {q_diag(U_ox, t_ox, bias_ox):.3e}")
print(f"ratio of the two fields = {field_ox/field:.0f}")
print("PASS")
```

Printed output:

```
Silicon double dot, energies in meV
U = 4.00 meV, t = 0.020 meV, t/U = 0.0050
spacing = 100 nm, T = 0.10 K, kT = 0.00862 meV
bias (meV) | E (meV) | q exact | q two-level
3.80 | -0.00402 | 0.01884 | 0.01886
3.90 | -0.00754 | 0.06469 | 0.06470
3.95 | -0.01283 | 0.16848 | 0.16850
4.00 | -0.02833 | 0.49911 | 0.49912
4.05 | -0.06277 | 0.83076 | 0.83076
4.10 | -0.10745 | 0.93509 | 0.93509
4.20 | -0.20392 | 0.98111 | 0.98111
half-transfer bias, exact = 4.0001007 meV
half-transfer bias, series = 4.0001007 meV
10-90% width, exact = 0.15084 meV
10-90% width, law = 0.15085 meV
steepest bias = 4.00010 meV
peak slope, exact = 8.8391 per meV
peak slope, law = 8.8388 per meV
slope at zero bias = 4.998e-05 per meV
field at half transfer = 4.00e-04 MV/cm
t (meV) | midpoint (meV) | width (meV) | peak slope (1/meV)
0.40 | 4.04420 | 2.93638 | 0.4478
0.20 | 4.01062 | 1.49926 | 0.8868
0.10 | 4.00258 | 0.75316 | 1.7692
0.05 | 4.00064 | 0.37699 | 3.5362
0.02 | 4.00010 | 0.15084 | 8.8391
0.01 | 4.00003 | 0.07542 | 17.6778
Neglected effects: midpoint (meV), width (meV)
temperature: 4.00485, 0.12579
intersite repulsion: 2.76941, 0.15083
excited valley in second dot, same t: 4.00258, 0.15754
all three: 2.77703, 0.13164
valley splitting = 0.10 meV, permittivity ratio = 11.7
unscreened intersite repulsion V = 1.2307 meV
kT ln4 = 0.01195 meV
thermal width 2 ln9 kT = 0.03787 meV
t where both widths are equal = 0.00502 meV
Vanadium pair in VO2, energies in eV
U = 4.0 eV, t = 0.7 eV, spacing = 0.26 nm
half-transfer bias = 4.1394 eV, width = 4.8479 eV
field at half transfer = 159.2 MV/cm
bias on the pair at 0.1 MV/cm = 0.00260 eV
q at 0.1 MV/cm = 1.058e-04
ratio of the two fields = 1592
PASS
```
